# Why longitudinal polarization waves pay for depolarization and transverse waves do not: a numerical check

```python
"""
Result under test: a polarization wave P = P0*u*cos(q.r) in an insulator with
linear background permittivity eps_b has mean depolarization energy density
    W = P0^2 (u.qhat)^2 / (4 eps0 eps_b),
independent of wavelength for longitudinal waves (u parallel to q) and zero
for transverse waves (u perpendicular to q), in the bulk and without retardation.
Symbols: P0 amplitude, u unit polarization vector, q wave vector, d film
thickness, gap = vacuum-equivalent distance from film surface to a metal,
chi = soft-mode susceptibility, kappa = inverse Debye length.
The program also tests the limits set by plates, surfaces, retardation and
mobile charge. Material parameters are rough, of hafnia-capacitor size.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.sparse import csc_matrix, diags, identity, kron
from scipy.sparse.linalg import splu

eps0, e, kB, c = const.epsilon_0, const.e, const.k, const.c


# ---------- oblique waves: two-dimensional periodic Poisson equation ----------
def oblique_wave_energies(angles_deg, n=96):
    """Energy density for P0 = eps0 = eps_b = 1, charge from differences of P."""
    h = 1.0 / n
    ones = np.ones(n)
    second = diags([ones[:-1], -2 * ones, ones[:-1]], [-1, 0, 1]).tolil()
    second[0, n - 1] = 1.0
    second[n - 1, 0] = 1.0
    second = second.tocsc() / h**2
    unit = identity(n, format="csc")
    matrix = -(kron(second, unit) + kron(unit, second))
    pin = csc_matrix(([1 / h**2], ([0], [0])), shape=(n * n, n * n))
    solver = splu((matrix + pin).tocsc())
    x, y = np.meshgrid(np.arange(n) * h, np.arange(n) * h, indexing="ij")
    wave = np.cos(2 * np.pi * (x + 2 * y))
    q_angle = np.arctan2(2.0, 1.0)
    energies = []
    for angle in np.radians(angles_deg):
        px = np.cos(q_angle + angle) * wave
        py = np.sin(q_angle + angle) * wave
        charge = -((np.roll(px, -1, 0) - np.roll(px, 1, 0))
                   + (np.roll(py, -1, 1) - np.roll(py, 1, 1))) / (2 * h)
        potential = solver.solve(charge.ravel())
        energies.append(0.5 * np.mean(charge.ravel() * potential))
    return np.array(energies)


test_angles = np.array([0.0, 40.0, 90.0])
oblique = oblique_wave_energies(test_angles)
# tolerance: second-order differences with about 48 points per shortest period
assert np.allclose(oblique, np.cos(np.radians(test_angles))**2 / 4, atol=0.0025)


# ---------- microscopic dipole sums over planes of a simple cubic lattice -----
def plane_field(m, radius=300):
    """Field at a site from a dipole plane m spacings away, in units P/eps0.
    Returns (dipoles normal to plane, dipoles in plane)."""
    s = np.arange(-radius, radius + 1, dtype=float)
    x, y = np.meshgrid(s, s, indexing="ij")
    rho2 = x**2 + y**2
    keep = rho2 <= radius**2
    if m == 0:
        keep &= rho2 > 0
    x, rho2 = x[keep], rho2[keep]
    r2 = rho2 + m**2
    tail = 2 * np.pi * radius**2 / (radius**2 + m**2)**1.5
    normal = np.sum((3 * m**2 - r2) / r2**2.5) - tail
    in_plane = np.sum((3 * x**2 - r2) / r2**2.5) + tail / 2
    return np.array([normal, in_plane]) / (4 * np.pi)


planes = [plane_field(m) for m in range(5)]
lattice_wavelengths = [50, 200, 1000]
local_fields = []
for periods in lattice_wavelengths:
    total = planes[0].copy()
    for m in range(1, 5):
        total += 2 * np.cos(2 * np.pi * m / periods) * planes[m]
    local_fields.append(total)
local_fields = np.array(local_fields)
# tolerance: corrections of order (lattice spacing / wavelength)^2
assert np.allclose(local_fields[:, 0] - local_fields[:, 1], -1.0, atol=1e-3)
assert np.allclose(local_fields[-1], [-2 / 3, 1 / 3], atol=1e-4)


# ---------- longitudinal profile between short-circuited ideal plates ---------
def plate_solution(charge_function, thickness, permittivity, n=4000):
    """Return potential, field and mean field-energy density."""
    z = np.linspace(0, thickness, n + 1)
    h = thickness / n
    bands = np.ones((3, n - 1))
    bands[0] *= -1
    bands[1] *= 2
    bands[2] *= -1
    phi = np.zeros(n + 1)
    source = charge_function(z[1:-1]) * h**2 / permittivity
    phi[1:-1] = solve_banded((1, 1), bands, source)
    field = -np.diff(phi) / h
    return phi, field, 0.5 * permittivity * np.mean(field**2)


for number, phase in [(1, 0.0), (3, 0.7), (0.3, 0.2), (1.4, 1.0)]:
    k = 2 * np.pi * number
    numeric = plate_solution(lambda z: k * np.sin(k * z + phase), 1.0, 1.0)[2]
    mean_p = quad(lambda z: np.cos(k * z + phase), 0, 1)[0]
    mean_p2 = quad(lambda z: np.cos(k * z + phase)**2, 0, 1)[0]
    assert np.isclose(numeric, (mean_p2 - mean_p**2) / 2, rtol=1e-4)


# ---------- Maxwell equations: retardation and mode stiffness -----------------
def field_response(q_vector, k0, eps_b):
    """Matrix G in E = G P (eps0 = 1), solved from the wave equation."""
    curl_curl = np.outer(q_vector, q_vector) - np.dot(q_vector, q_vector) * np.eye(3)
    return np.linalg.solve(curl_curl + k0**2 * eps_b * np.eye(3), -k0**2 * np.eye(3))


eps_b, chi = 20.0, 10.0
direction = np.array([1.0, 2.0, 2.0]) / 3
across = np.array([2.0, 1.0, -2.0]) / 3
k_test = 0.1
q_test = np.sqrt(3 * eps_b) * k_test
G = field_response(q_test * direction, k_test, eps_b)
assert np.allclose(G @ direction, -direction / eps_b, rtol=1e-9)
assert np.allclose(G @ across, across * k_test**2 / (q_test**2 - eps_b * k_test**2),
                   rtol=1e-9)
G_static = field_response(direction, 1e-3, eps_b)
stiffness = np.linalg.eigvalsh(np.eye(3) / chi - (G_static + G_static.T) / 2)
assert np.isclose(stiffness[0], stiffness[1], rtol=1e-6)
assert np.isclose(stiffness[2] / stiffness[0], (eps_b + chi) / eps_b, rtol=1e-4)
frequency_ratio = np.sqrt(stiffness[2] / stiffness[0])


# ---------- transverse wave in a film: surface charge and imperfect plates ----
def film_ratio(q, d, gap, eps_b):
    """Cost of P_z = P0 cos(qx) in a film, relative to the longitudinal cost."""
    return (2 * eps_b / (q * d)) / (eps_b / np.tanh(q * d / 2) + 1 / np.tanh(q * gap))


def film_ratio_numeric(q, gap, eps_b, n=2000):
    """Same ratio for d = 1 from finite volumes on the upper half of the film."""
    h = np.r_[np.full(n, 0.5 / n), np.full(n, gap / n)]
    eps = np.r_[np.full(n, eps_b), np.ones(n)]
    link = eps / h
    bands = np.zeros((3, 2 * n - 1))
    bands[1] = link[:-1] + link[1:] + q**2 * (eps[:-1] * h[:-1] + eps[1:] * h[1:]) / 2
    bands[0, 1:] = -link[1:-1]
    bands[2, :-1] = -link[1:-1]
    source = np.zeros(2 * n - 1)
    source[n - 1] = 1.0
    surface_potential = solve_banded((1, 1), bands, source)[n - 1]
    energy = 0.5 * surface_potential          # two surfaces, lateral average 1/2
    return energy / (1 / (4 * eps_b))


for q in (0.3, 2 * np.pi):
    for gap in (0.005, 0.1, 15 / q):
        assert np.isclose(film_ratio_numeric(q, gap, eps_b),
                          film_ratio(q, 1.0, gap, eps_b), rtol=1e-3)
assert film_ratio_numeric(2 * np.pi, 1e-6, eps_b) < 1e-4


# ---------- mobile charge: nonlinear Poisson-Boltzmann at small amplitude -----
def screened_energy(q, source_amplitude, n=200):
    """Free energy by charging; lengths in Debye lengths, potential in kT/e."""
    h = 2 * np.pi / q / n
    source = source_amplitude * np.sin(2 * np.pi * np.arange(n) / n)
    minus_second = (2 * np.eye(n) - np.roll(np.eye(n), 1, 0)
                    - np.roll(np.eye(n), -1, 0)) / h**2
    nodes, weights = np.polynomial.legendre.leggauss(3)
    energy = 0.0
    for node, weight in zip((nodes + 1) / 2, weights / 2):
        phi = np.zeros(n)
        for _ in range(20):
            residual = minus_second @ phi + np.sinh(phi) - node * source
            step = np.linalg.solve(minus_second + np.diag(np.cosh(phi)), -residual)
            phi += step
            if np.max(np.abs(step)) < 1e-12:
                break
        energy += weight * np.mean(source * phi)
    return energy


def remaining_fraction(q, kappa):
    return q**2 / (q**2 + kappa**2)


for q in (0.5, 2.0):
    unscreened = 0.1**2 / (4 * q**2)
    # tolerance: remaining nonlinearity at potential of about 0.1 kT/e
    assert np.isclose(screened_energy(q, 0.1) / unscreened,
                      remaining_fraction(q, 1.0), rtol=2e-3)

# ---------- worked example ----------------------------------------------------
nm = 1e-9
d = 10 * nm
P0, P_rem = 0.02, 0.20              # C/m2
eps = eps0 * eps_b
gap_eV, breakdown = 5.5, 4e8        # eV, V/m (rough)
temperature = 300.0
W_long = P0**2 / (4 * eps)
E_long = P0 / eps

print(f"film thickness: {d/nm:.0f} nm; temperature: {temperature:.0f} K")
print(f"background permittivity: {eps_b:.0f}; soft-mode chi: {chi:.0f}")
print(f"wave amplitude P0: {P0*100:.1f} uC/cm2")
print(f"remanent polarization: {P_rem*100:.0f} uC/cm2")
print("2D Poisson, energy / longitudinal formula, angle(P,q):")
for angle, value in zip(test_angles, oblique):
    print(f"  {angle:.0f} deg: {4*value:.4f}  (cos^2: {np.cos(np.radians(angle))**2:.4f})")
print("dipole lattice, local field in P/eps0 (longit., transv.):")
for periods, (lon, tra) in zip(lattice_wavelengths, local_fields):
    print(f"  wavelength {periods} spacings: {lon:.4f}, {tra:.4f}")
print(f"  own plane only: {planes[0][0]:.4f}, {planes[0][1]:.4f}")
print("longitudinal wave, one period between shorted plates:")
print("  wavelength nm | charge e/nm3 | swing V | field MV/cm | J/cm3")
for wavelength in np.array([5, 10, 50, 100]) * nm:
    q = 2 * np.pi / wavelength
    phi, field, energy = plate_solution(lambda z: q * P0 * np.sin(q * z), wavelength, eps)
    swing, peak = np.ptp(phi), np.max(np.abs(field))
    assert np.isclose(energy, W_long, rtol=1e-4)
    assert np.isclose(peak, E_long, rtol=1e-4)
    assert np.isclose(swing, 2 * P0 / (eps * q), rtol=1e-4)
    print(f"  {wavelength/nm:.0f} | {q*P0/e*nm**3:.4f} | {swing:.3f} | "
          f"{peak/1e8:.3f} | {energy/1e6:.4f}")
print(f"formula: field {E_long/1e8:.3f} MV/cm, energy {W_long/1e6:.4f} J/cm3")
print(f"  the same energy: {W_long*nm**3/e*1000:.2f} meV/nm3")
print(f"longitudinal/transverse stiffness: {stiffness[2]/stiffness[0]:.3f}")
print(f"longitudinal/transverse frequency: {frequency_ratio:.3f}")

print("LIMITS OF THE MODEL (rough inputs)")
print(f"breakdown field taken: {breakdown/1e8:.1f} MV/cm")
print(f"  field / breakdown at P0: {E_long/breakdown:.2f}")
print(f"  field at remanent amplitude: {P_rem/eps/1e8:.1f} MV/cm")
print(f"  energy at remanent amplitude: {P_rem**2/(4*eps)/1e6:.1f} J/cm3")
print(f"band gap taken: {gap_eV:.1f} eV; swing equals gap at:")
print(f"  {np.pi*eps*gap_eV/P0/nm:.0f} nm for P0, "
      f"{np.pi*eps*gap_eV/P_rem/nm:.1f} nm for remanent amplitude")
electrode_gap = 0.05 * nm
print("transverse wave in film, cost / longitudinal bulk cost:")
print(f"  electrode gap taken: {electrode_gap/nm:.2f} nm vacuum-equivalent")
for wavelength in (10 * nm, 100 * nm):
    q = 2 * np.pi / wavelength
    free = film_ratio(q, d, 100 * wavelength, eps_b)
    plated = film_ratio(q, d, electrode_gap, eps_b)
    print(f"  {wavelength/nm:.0f} nm: no electrodes {free:.3f}, electrodes {plated:.3f}")
print("mobile charge, small-amplitude longitudinal cost that remains:")
for name, density in (("electrons", 1e21), ("slow charged defects", 1e25)):
    kappa = np.sqrt(density * e**2 / (eps * kB * temperature))
    left = [remaining_fraction(2 * np.pi / (w * nm), kappa) for w in (10, 100, 1000)]
    print(f"  {name}, {density/1e6:.0e} cm-3, Debye length {1/kappa/nm:.2f} nm")
    print(f"    at 10, 100, 1000 nm: {left[0]:.4f}, {left[1]:.4f}, {left[2]:.5f}")
    # half the mobile charges have each sign; one half-wave needs 2*P0 per area
    print(f"    with half the carriers of each sign, enough charge for P0 only above {4*P0/(e*density)/nm:.3g} nm")
q10 = 2 * np.pi / (10 * nm)
gradient = 1e-10                    # J m3/C2, rough
print(f"gradient coefficient taken: {gradient:.0e} J m3/C2")
print(f"  gradient / depolarization energy, 10 nm: {gradient*q10**2*eps:.4f}")
electrostriction, elastic = 0.05, 2e11   # m4/C2, Pa, rough
strain = 2 * electrostriction * P_rem * P0
print(f"electrostriction {electrostriction:.2f} m4/C2, modulus {elastic/1e9:.0f} GPa")
print(f"  clamped elastic / depolarization energy: {elastic*strain**2/4/W_long:.4f}")
frequency = 5e12
k0 = 2 * np.pi * frequency / c
print(f"retardation at {frequency/1e12:.0f} THz, 10 nm: transverse/longit. field "
      f"{eps_b*k0**2/(q10**2-eps_b*k0**2):.1e}")
print(f"  light wavelength in background: {c/frequency/np.sqrt(eps_b)*1e6:.1f} um")
print(f"energy if eps_b is 15 or 25: {P0**2/(4*eps0*15)/1e6:.3f}, "
      f"{P0**2/(4*eps0*25)/1e6:.3f} J/cm3")
print("every check passed")
```

Printed output:

```
film thickness: 10 nm; temperature: 300 K
background permittivity: 20; soft-mode chi: 10
wave amplitude P0: 2.0 uC/cm2
remanent polarization: 20 uC/cm2
2D Poisson, energy / longitudinal formula, angle(P,q):
  0 deg: 0.9964  (cos^2: 1.0000)
  40 deg: 0.5838  (cos^2: 0.5868)
  90 deg: 0.0000  (cos^2: 0.0000)
dipole lattice, local field in P/eps0 (longit., transv.):
  wavelength 50 spacings: -0.6671, 0.3335
  wavelength 200 spacings: -0.6667, 0.3333
  wavelength 1000 spacings: -0.6667, 0.3333
  own plane only: -0.7189, 0.3594
longitudinal wave, one period between shorted plates:
  wavelength nm | charge e/nm3 | swing V | field MV/cm | J/cm3
  5 | 0.1569 | 0.180 | 1.129 | 0.5647
  10 | 0.0784 | 0.360 | 1.129 | 0.5647
  50 | 0.0157 | 1.798 | 1.129 | 0.5647
  100 | 0.0078 | 3.595 | 1.129 | 0.5647
formula: field 1.129 MV/cm, energy 0.5647 J/cm3
  the same energy: 3.52 meV/nm3
longitudinal/transverse stiffness: 1.500
longitudinal/transverse frequency: 1.225
LIMITS OF THE MODEL (rough inputs)
breakdown field taken: 4.0 MV/cm
  field / breakdown at P0: 0.28
  field at remanent amplitude: 11.3 MV/cm
  energy at remanent amplitude: 56.5 J/cm3
band gap taken: 5.5 eV; swing equals gap at:
  153 nm for P0, 15.3 nm for remanent amplitude
transverse wave in film, cost / longitudinal bulk cost:
  electrode gap taken: 0.05 nm vacuum-equivalent
  10 nm: no electrodes 0.302, electrodes 0.123
  100 nm: no electrodes 0.954, electrodes 0.166
mobile charge, small-amplitude longitudinal cost that remains:
  electrons, 1e+15 cm-3, Debye length 169.04 nm
    at 10, 100, 1000 nm: 0.9999, 0.9912, 0.53008
    with half the carriers of each sign, enough charge for P0 only above 4.99e+05 nm
  slow charged defects, 1e+19 cm-3, Debye length 1.69 nm
    at 10, 100, 1000 nm: 0.5301, 0.0112, 0.00011
    with half the carriers of each sign, enough charge for P0 only above 49.9 nm
gradient coefficient taken: 1e-10 J m3/C2
  gradient / depolarization energy, 10 nm: 0.0070
electrostriction 0.05 m4/C2, modulus 200 GPa
  clamped elastic / depolarization energy: 0.0142
retardation at 5 THz, 10 nm: transverse/longit. field 5.6e-07
  light wavelength in background: 13.4 um
energy if eps_b is 15 or 25: 0.753, 0.452 J/cm3
every check passed
```
